# Coulomb exchange in the relativistic electron gas: two derivations: a numerical check

```python
"""Coulomb-only exchange of the relativistic uniform electron gas.

Result under test: the exchange energy per electron (atomic units) is
    eps_x = -(3 k_F / 4 pi) * Phi(b),   b = k_F / c,
    Phi = 5/6 + 1/(3 b^2) + 2 eta a/(3 b) - 2 eta^4 ln(eta)/(3 b^4)
          - (eta/b - a/b^2)^2 / 2,
with eta = sqrt(1 + b^2), a = arcsinh(b), and Phi -> 1/3 + (2/3) ln 2
for b -> infinity.  Positive-energy Dirac plane waves, no spin polarization,
instantaneous Coulomb interaction only.  Momenta x, y are in units of m c.
L = ln((x+y)/|x-y|), E(x) = sqrt(1 + x^2), and
    G = int_0^b y/E(y) L(b,y) dy,      H = int_0^b y E(y) L(b,y) dy,
    K = int int x y L E(x)/E(y) dx dy, A = int_0^b x^2/E(x) dx.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 50


# ---------- closed forms (high precision: small b has strong cancellation)
def phi_terms(b):
    b = mp.mpf(b)
    eta, a = mp.sqrt(1 + b**2), mp.asinh(b)
    return [mp.mpf(5) / 6, 1 / (3 * b**2), 2 * eta * a / (3 * b),
            -2 * eta**4 * mp.log(eta) / (3 * b**4),
            -(eta / b - a / b**2)**2 / 2]


def phi_closed(b):
    return mp.fsum(phi_terms(b))


def g_closed(b):
    b = mp.mpf(b)
    eta = mp.sqrt(1 + b**2)
    return 2 * b * mp.asinh(b) - 2 * eta * mp.log(eta)


def h_closed(b):
    b = mp.mpf(b)
    eta, a = mp.sqrt(1 + b**2), mp.asinh(b)
    return ((b**2 * eta + b * a) / 3 + 2 * b * eta**2 * a / 3
            - 2 * eta**3 * mp.log(eta) / 3)


def k_closed(b):
    b = mp.mpf(b)
    eta, a = mp.sqrt(1 + b**2), mp.asinh(b)
    return ((b**4 + b**2) / 12 + b * eta * a * (mp.mpf(1) / 2 + 2 * b**2 / 3)
            - a**2 / 4 - 2 * eta**4 * mp.log(eta) / 3)


def a_closed(b):
    b = mp.mpf(b)
    return (b * mp.sqrt(1 + b**2) - mp.asinh(b)) / 2


# ---------- direct quadrature over pairs of momenta inside the Fermi sphere
def unit_gauss(n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return (nodes + 1) / 2, weights / 2


def pair_grid(b):
    """Points with y < x; y = x (1 - v^4) tames the logarithm at y = x."""
    u, wu = unit_gauss(70)
    v, wv = unit_gauss(70)
    x = b * u[:, None]
    gap = v[None, :]**4
    y = x * (1 - gap)
    weight = b * wu[:, None] * x * 4 * v[None, :]**3 * wv[None, :]
    return x, y, gap, weight


def exchange_integral(b, mass=1.0):
    """int int d3x d3y T/|x-y|^2, angle integrated through s = ln(|x-y|/x)."""
    x, y, gap, weight = pair_grid(b)
    s01, ws = unit_gauss(50)
    low, high = np.log(gap), np.log(2 - gap)
    length = high - low
    ex, ey = np.sqrt(mass**2 + x**2), np.sqrt(mass**2 + y**2)
    inner = np.zeros_like(y)
    for s_node, s_weight in zip(s01, ws):
        distance = x * np.exp(low + s_node * length)
        dot = (x**2 + y**2 - distance**2) / 2
        trace = 1 + (mass**2 + dot) / (ex * ey)
        inner += s_weight * length * trace
    return 8 * np.pi**2 * 2 * np.sum(weight * x * y * inner)


def energy_quadrature(b, c):
    """Exchange energy per electron in hartree from its definition."""
    density = (b * c)**3 / (3 * np.pi**2)
    return (-0.5 * 4 * np.pi / (2 * np.pi)**6 * c**4
            * exchange_integral(b) / density)


def k_quadrature(b):
    x, y, gap, weight = pair_grid(b)
    ratio = np.sqrt((1 + x**2) / (1 + y**2))
    log_term = np.log((2 - gap) / gap)
    return np.sum(weight * x * y * log_term * (ratio + 1 / ratio))


def surface_quadrature(b, power):
    """int_0^b y E(y)^power L(b,y) dy"""
    def integrand(y):
        return y * (1 + y * y)**(power / 2) * np.log((b + y) / (b - y))
    return quad(integrand, 0, b, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


# ---------- spin trace from numerically diagonalized Dirac Hamiltonians
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
alpha_matrices = [np.kron(pauli[0], sigma) for sigma in pauli]
mass_matrix = np.kron(pauli[2], np.eye(2))


def positive_spinors(p):
    hamiltonian = mass_matrix + sum(pi * m for pi, m in zip(p, alpha_matrices))
    return np.linalg.eigh(hamiltonian)[1][:, 2:]


rng = np.random.default_rng(4)
for _ in range(20):
    p, q = rng.normal(size=3) * 2, rng.normal(size=3) * 2
    overlap = positive_spinors(p).conj().T @ positive_spinors(q)
    trace = 1 + (1 + p @ q) / np.sqrt((1 + p @ p) * (1 + q @ q))
    assert abs(np.sum(abs(overlap)**2) - trace) < 1e-12
    assert trace <= 2 + 1e-12

# ---------- energy, intermediate integrals and derivative
c_au = 1 / const.fine_structure
worst = 0.0
for b in (0.05, 0.5, 1.0, 3.0, 20.0):
    derived = -3 * b * c_au / (4 * np.pi) * float(phi_closed(b))
    worst = max(worst, abs(energy_quadrature(b, c_au) / derived - 1))
assert worst < 1e-8

for b in (0.4, 1.3, 5.0):
    g_num, h_num = surface_quadrature(b, -1), surface_quadrature(b, 1)
    a_num = quad(lambda x: x * x / np.sqrt(1 + x * x), 0, b)[0]
    assert abs(g_num / float(g_closed(b)) - 1) < 1e-8
    assert abs(h_num / float(h_closed(b)) - 1) < 1e-8
    assert abs(a_num / float(a_closed(b)) - 1) < 1e-8
    assert abs(k_quadrature(b) / float(k_closed(b)) - 1) < 1e-8
    eta = np.sqrt(1 + b * b)
    slope = float(mp.diff(k_closed, b))
    assert abs((b * eta * g_num + b / eta * h_num) / slope - 1) < 1e-8

# ---------- limits
phi_limit = mp.mpf(1) / 3 + 2 * mp.log(2) / 3
next_coefficient = (4 * mp.log(2) - 1) / 3
phi_massless = exchange_integral(1.0, mass=0.0) / (8 * np.pi**2)
assert abs(phi_massless - float(phi_limit)) < 1e-8
for b in (30, 1000, 10**6):
    scaled = (phi_closed(b) - phi_limit) * b**2
    assert abs(scaled - next_coefficient) < mp.log(2 * b)**2 / b**2
small_coefficient = (1 - phi_closed('1e-4')) * mp.mpf('1e8')
assert abs(small_coefficient - mp.mpf(1) / 9) < 1e-7
scan = [phi_closed(b) for b in np.logspace(-2, 3, 120)]
assert all(later < earlier for earlier, later in zip(scan, scan[1:]))

# ---------- worked example
angstrom = 1e-10
coulomb = const.e / (4 * np.pi * const.epsilon_0) / angstrom   # eV angstrom
k_compton = const.m_e * const.c / const.hbar * angstrom        # 1/angstrom
hartree = const.physical_constants['Hartree energy in eV'][0]


def gas(density):
    k_f = (3 * np.pi**2 * density)**(1 / 3)
    b = k_f / k_compton
    plain = -3 * k_f * coulomb / (4 * np.pi)
    return k_f, b, plain, float(phi_closed(b))


density = 1e6
k_f, b, plain, phi = gas(density)
eta = np.sqrt(1 + b * b)
phi_direct = exchange_integral(b) / (8 * np.pi**2 * b**4)
assert abs(phi_direct - phi) < 1e-8

print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV angstrom")
print(f"m c/hbar = {k_compton:.4f} 1/angstrom")
print(f"density n = {density:.0f} 1/angstrom^3")
print(f"k_F = {k_f:.4f} 1/angstrom")
print(f"b = {b:.6f}, eta = {eta:.6f} (no unit)")
print(f"arcsinh b = {np.arcsinh(b):.6f}, ln eta = {np.log(eta):.6f} (no unit)")
print(f"G = {float(g_closed(b)):.6f}, H = {float(h_closed(b)):.6f} (no unit)")
print(f"K = {float(k_closed(b)):.6f}, A = {float(a_closed(b)):.6f} (no unit)")
names = ["5/6", "1/(3b^2)", "arcsinh term", "eta^4 ln eta term",
         "squared term"]
for name, value in zip(names, phi_terms(b)):
    print(f"Phi part, {name}: {float(value):.6f}")
print(f"Phi closed form = {phi:.8f}")
print(f"Phi direct quadrature = {phi_direct:.8f}")
print(f"eps_x with Phi = 1: {plain:.3f} eV")
print(f"eps_x with Phi: {plain * phi:.3f} eV = {plain * phi / hartree:.4f} hartree")
print(f"difference: {plain * (phi - 1):.3f} eV")
print("n (1/angstrom^3), b, Phi, eps_x plain (eV), eps_x (eV)")
for n in (1e0, 1e3, 1e5, 1e6, 1e7, 1e9):
    _, b_n, plain_n, phi_n = gas(n)
    print(f"{n:.0e} {b_n:.5f} {phi_n:.6f} {plain_n:.3f} {plain_n * phi_n:.3f}")
print("b, arcsinh term, eta^4 ln eta term, Phi, limit + 1/b^2 correction")
for b_n in (1, 3, 10, 100, 1000):
    parts = phi_terms(b_n)
    approx = phi_limit + next_coefficient / b_n**2
    print(f"{b_n} {float(parts[2]):.6f} {float(parts[3]):.6f} "
          f"{float(phi_closed(b_n)):.7f} {float(approx):.7f}")
print(f"high-density limit, formula = {float(phi_limit):.8f}")
print(f"high-density limit, massless quadrature = {phi_massless:.8f}")
print(f"coefficient of 1/b^2 at high density = {float(next_coefficient):.6f}")
print(f"(1 - Phi)/b^2 at b = 0.0001: {float(small_coefficient):.6f}")
print(f"largest relative energy deviation, quadrature: {worst:.1e}")
print("checks complete")
```

Printed output:

```
e^2/(4 pi eps0) = 14.39965 eV angstrom
m c/hbar = 258.9605 1/angstrom
density n = 1000000 1/angstrom^3
k_F = 309.3668 1/angstrom
b = 1.194648, eta = 1.557943 (no unit)
arcsinh b = 1.012543, ln eta = 0.443366 (no unit)
G = 1.037787, H = 1.984002 (no unit)
K = 1.026371, A = 0.424326 (no unit)
Phi part, 5/6: 0.833333
Phi part, 1/(3b^2): 0.233560
Phi part, arcsinh term: 0.880305
Phi part, eta^4 ln eta term: -0.854902
Phi part, squared term: -0.176794
Phi closed form = 0.91550250
Phi direct quadrature = 0.91550250
eps_x with Phi = 1: -1063.498 eV
eps_x with Phi: -973.635 eV = -35.7804 hartree
difference: 89.863 eV
n (1/angstrom^3), b, Phi, eps_x plain (eV), eps_x (eV)
1e+00 0.01195 0.999984 -10.635 -10.635
1e+03 0.11946 0.998429 -106.350 -106.183
1e+05 0.55451 0.971443 -493.632 -479.536
1e+06 1.19465 0.915503 -1063.498 -973.635
1e+07 2.57379 0.847891 -2291.238 -1942.720
1e+09 11.94648 0.799296 -10634.984 -8500.504
b, arcsinh term, eta^4 ln eta term, Phi, limit + 1/b^2 correction
1 0.830967 -0.924196 0.9314782 1.3862944
3 1.277874 -0.947566 0.8376898 0.8610829
10 2.008785 -1.569295 0.8008387 0.8013401
100 3.532405 -3.070761 0.7954904 0.7954905
1000 5.067271 -4.605180 0.7954320 0.7954320
high-density limit, formula = 0.79543145
high-density limit, massless quadrature = 0.79543145
coefficient of 1/b^2 at high density = 0.590863
(1 - Phi)/b^2 at b = 0.0001: 0.111111
largest relative energy deviation, quadrature: 2.8e-14
checks complete
```
